# Why a beam tilted off a crystal axis emerges as a ring: test program

```python
"""Why ions tilted slightly from a crystal axis emerge as a ring.

Result under test: aligned rows conserve E_perp = E*theta**2 + U(r), while
collisions with rows scramble the transverse azimuth. Hence
theta_out**2 = tilt**2 + (U(r_in) - U(r_out))/E, with r_out uniform over the
allowed transverse area after mixing.
E: ion energy; theta: polar angle; U: row potential; r: transverse position.
Example: protons through body-centred cubic Fe along [001].
Lengths are in nm, energies in eV and angles in rad unless printed otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import k0, k1

# Inputs; the material values are rough typical ones.
energy = 2.0e6
tilt = np.radians(0.45)
azimuth = np.radians(23.0)
thickness = 500.0
lattice = 0.287
vibration_rms = 0.007
mean_excitation = 286.0
magnetization_tesla = 2.2
z_target = 26
ions = 2000

coulomb = z_target * const.e / (4 * np.pi * const.epsilon_0) * 1e9
bohr = const.physical_constants["Bohr radius"][0] * 1e9
screen = 0.8853 * bohr / z_target ** (1 / 3)
alpha = np.array([0.35, 0.55, 0.10])
beta = np.array([0.3, 1.2, 6.0])
row_density = 2 / lattice**2
e_tilt = energy * tilt**2
critical = np.sqrt(2 * coulomb / (energy * lattice))


def atom_potential(distance):
    return coulomb / distance * np.sum(alpha * np.exp(-beta * distance / screen))


def row_potential(radius):
    radius = np.asarray(radius, dtype=float)
    total = sum(a * k0(b * radius / screen) for a, b in zip(alpha, beta))
    return 2 * coulomb / lattice * total


# The row average computed directly from the atomic potential.
for radius in (0.01, 0.03, 0.08):
    integral = 2 * quad(lambda z: atom_potential(np.hypot(radius, z)),
                        0, 2.0, points=[0.02, 0.1, 0.4], limit=200)[0]
    assert abs(integral / lattice / row_potential(radius) - 1) < 1e-5


def lattice_potential(position):
    """Sum of the row potentials at transverse positions, shape (n, 2)."""
    total = np.zeros(len(position))
    for shift in (0.0, 0.5):
        frac = (position / lattice - shift) % 1.0
        for i in range(-1, 3):
            for j in range(-1, 3):
                total += row_potential(
                    lattice * np.hypot(frac[:, 0] - i, frac[:, 1] - j))
    return total


nodes, node_weights = np.polynomial.legendre.leggauss(80)
w_nodes = 0.5 * (nodes + 1)


def closest_approach(impact):
    return brentq(lambda r: 1 - row_potential(r) / e_tilt - (impact / r)**2,
                  1e-6, 1.0, xtol=1e-16, rtol=1e-14)


def deflection(impact):
    """Azimuth change in one collision with an isolated continuum row."""
    r_min = closest_approach(impact)
    u = 1 - w_nodes**2
    root = 1 - row_potential(r_min / u) / e_tilt - (impact * u / r_min)**2
    integral = np.sum(0.5 * node_weights * 2 * w_nodes / np.sqrt(root))
    return np.pi - 2 * impact / r_min * integral


# Full three-dimensional trajectories past a row of separate atoms.
impacts = np.array([0.005, 0.010, 0.020, 0.040])
start_distance = 0.4
place = np.zeros((4, 3))
place[:, 0] = -start_distance
place[:, 1] = impacts
place[:, 2] = 0.3 * lattice
velocity = np.tile([np.sin(tilt), 0.0, np.cos(tilt)], (4, 1))
neighbours = lattice * np.array([-1.0, 0.0, 1.0])


def acceleration(point):
    z_near = point[:, 2] - lattice * np.rint(point[:, 2] / lattice)
    dz = z_near[:, None] - neighbours
    dist = np.sqrt(point[:, 0, None]**2 + point[:, 1, None]**2 + dz**2)
    scaled = dist[..., None] * (beta / screen)
    strength = ((1 + scaled) * np.exp(-scaled)) @ alpha
    strength *= coulomb / (2 * energy * dist**3)
    side = strength.sum(axis=1)
    return np.column_stack((side * point[:, 0], side * point[:, 1],
                            (strength * dz).sum(axis=1)))


step = lattice / 40
force = acceleration(place)
for _ in range(int(2.3 * start_distance / tilt / step)):
    velocity += 0.5 * step * force
    place += step * velocity
    force = acceleration(place)
    velocity += 0.5 * step * force
turn_atoms = np.arctan2(velocity[:, 1], velocity[:, 0])
turn_row = np.array([deflection(b) for b in impacts])
polar_ratio = np.hypot(velocity[:, 0], velocity[:, 1]) / np.sin(tilt)
assert np.max(np.abs(turn_atoms - turn_row)) < 0.02
assert np.max(np.abs(polar_ratio - 1)) < 2e-3

# Relaxation length for independent encounters with rows.
b_max = 0.3
b_nodes = 0.5 * b_max * (nodes + 1)
transport_width = b_max * np.sum(
    node_weights * (1 - np.cos([deflection(b) for b in b_nodes])))
relaxation = 1 / (row_density * tilt * transport_width)

# Mean potential, minimum and saddle of the row lattice.
axis = (np.arange(160) + 0.5) * lattice / 160
grid = np.array(np.meshgrid(axis, axis)).reshape(2, -1).T
cell_u = np.sort(lattice_potential(grid))
mean_u = (row_density * 2 * np.pi * 2 * coulomb / lattice
          * screen**2 * np.sum(alpha / beta**2))
assert abs(cell_u.mean() / mean_u - 1) < 0.01
u_min, u_saddle = lattice_potential(
    lattice * np.array([[0.5, 0.0], [0.25, 0.25]]))
assert e_tilt + u_min > u_saddle

# Electronic loss and the bound on the transverse energy it brings.
mass_ratio = const.m_e / const.m_p
e2 = coulomb / z_target
electron_density = row_density / lattice * z_target
mv2 = 2 * energy * mass_ratio
stopping = (4 * np.pi * e2**2 * electron_density / mv2
            * np.log(2 * mv2 / mean_excitation))
energy_loss = stopping * thickness
electron_gain = mass_ratio * energy_loss

# Impulse from each atom, tabulated as angle per unit transverse separation.
dr = 2e-5
table_r = (np.arange(30000) + 0.5) * dr
kick_table = coulomb / energy / table_r * sum(
    a * b / screen * k1(b * table_r / screen) for a, b in zip(alpha, beta))
kick_table[:5] = kick_table[5]  # caps extremely rare near-central impacts
corners = np.array([[0, 0], [1, 0], [0, 1], [1, 1]], dtype=float)
planes = int(round(thickness / (lattice / 2)))
depths = (np.arange(planes) + 1) * lattice / 2


def azimuth_order(angle, harmonic=1):
    phase = np.arctan2(angle[:, 1], angle[:, 0])
    return abs(np.mean(np.exp(1j * harmonic * phase)))


def traverse(aligned=True, vibration=0.0, electronic=0.0, seed=1):
    """Follow ions through atomic planes, with or without alignment in rows."""
    rng = np.random.default_rng(seed)
    pos = lattice * rng.random((ions, 2))
    start = pos.copy()
    angle = np.tile(tilt * np.array([np.cos(azimuth), np.sin(azimuth)]),
                    (ions, 1))
    electron_sigma = np.sqrt(electronic / (2 * energy * planes))
    order, median = np.empty(planes), np.empty(planes)
    for k in range(planes):
        pos += angle * lattice / 4
        if aligned:
            frac = (pos / lattice - 0.5 * (k % 2)) % 1.0
        else:
            frac = rng.random((ions, 2))
        rel = lattice * (frac[:, None, :] - corners)
        if vibration > 0:
            rel -= rng.normal(0, vibration, rel.shape)
        dist = np.sqrt(rel[..., 0]**2 + rel[..., 1]**2)
        kick = kick_table[(dist / dr).astype(int)]
        angle += np.einsum("nk,nkc->nc", kick, rel)
        if electronic > 0:
            angle += rng.normal(0, electron_sigma, angle.shape)
        pos += angle * lattice / 4
        order[k] = azimuth_order(angle)
        median[k] = np.median(np.hypot(angle[:, 0], angle[:, 1]))
    return start, pos, angle, order, median


def quartiles(angle):
    return np.percentile(np.hypot(angle[:, 0], angle[:, 1]), [25, 50, 75])


def centre_to_ring(angle):
    """Ions per solid angle near the axis, relative to the ring."""
    ratio = np.hypot(angle[:, 0], angle[:, 1]) / tilt
    centre = np.sum(ratio < 1 / 3) / (1 / 3)**2
    ring = np.sum((ratio > 0.8) & (ratio < 1.2)) / (1.2**2 - 0.8**2)
    return centre / ring


start, end, static, order, median = traverse(seed=11)
real = traverse(vibration=vibration_rms, electronic=electron_gain, seed=12)[2]
scrambled = traverse(aligned=False, seed=13)[2]

# Conservation of transverse energy, ion by ion.
e_before = e_tilt + lattice_potential(start)
e_after = energy * np.sum(static**2, axis=1) + lattice_potential(end)
energy_error = np.percentile(np.abs(e_after - e_before), 95)
assert energy_error < 0.05 * e_tilt

# Ring predicted from uniform occupation of the allowed transverse area.
rng = np.random.default_rng(5)
u_in = cell_u[rng.integers(len(cell_u), size=5000)]
allowed = np.searchsorted(cell_u, e_tilt + u_in)
pick = (rng.random((5000, 20)) * allowed[:, None]).astype(int)
predicted = np.sqrt((e_tilt + u_in[:, None] - cell_u[pick]) / energy)
q_pred = np.percentile(predicted, [25, 50, 75])
q_static, q_real, q_scram = map(quartiles, (static, real, scrambled))
width_pred, width_static = q_pred[2] - q_pred[0], q_static[2] - q_static[0]
assert abs(q_static[1] / q_pred[1] - 1) < 0.05
assert abs(width_static / width_pred - 1) < 0.20

# Aligned rows nearly keep the median polar angle; disorder broadens it.
# Both spread the azimuth, the static rows more so at this beam azimuth.
assert np.max(np.abs(median / tilt - 1)) < 0.10
assert azimuth_order(static) < 0.20 and azimuth_order(real) < 0.20
assert azimuth_order(scrambled) > 0.30
assert q_scram[2] - q_scram[0] > 3 * width_static
assert centre_to_ring(real) < 0.5
assert centre_to_ring(scrambled) > 3 * centre_to_ring(real)
assert order.min() < np.exp(-1)
measured_relaxation = depths[np.argmax(order < np.exp(-1))]
assert 0.4 < measured_relaxation / relaxation < 2.5

# Other neglected effects.
momentum = np.sqrt(2 * const.m_p * energy * const.e)
wavelength = const.h / momentum * 1e9 / tilt
magnetic = const.e * magnetization_tesla * thickness * 1e-9 / momentum
rest_energy = const.m_p * const.c**2 / const.e
relativity = 1 - (energy + 2 * rest_energy) / (2 * (energy + rest_energy))

deg = np.degrees
print(f"Proton energy: {energy/1e6:.2f} MeV; film: {thickness:.0f} nm")
print(f"Tilt: {deg(tilt):.3f} deg; azimuth from [100]: {deg(azimuth):.1f} deg")
print(f"Fe lattice parameter = atom spacing in row (rough): {lattice:.3f} nm")
print(f"Screening length: {screen:.5f} nm")
print(f"Rows per area: {row_density:.2f} nm^-2")
print(f"Critical angle psi1: {deg(critical):.3f} deg")
print(f"Incident transverse energy E*tilt^2: {e_tilt:.1f} eV")
print(f"Row potential, cell mean: {mean_u:.1f} eV")
print(f"Row potential, minimum and saddle: {u_min:.1f}, {u_saddle:.1f} eV")
print(f"Head-on closest approach to a row: {closest_approach(0):.4f} nm")
print(f"Thermal displacement per axis (rough): {vibration_rms:.4f} nm")
print(f"Sideways travel per atom spacing in row: {lattice*tilt:.5f} nm")
print("One row: impact nm, turn atoms deg, turn continuum deg, polar ratio")
for b, ta, tr, pr in zip(impacts, turn_atoms, turn_row, polar_ratio):
    print(f"  {b:.3f}, {deg(ta):.2f}, {deg(tr):.2f}, {pr:.5f}")
print(f"Transport width of a row: {transport_width:.4f} nm")
print(f"Azimuth relaxation length, estimate: {relaxation:.1f} nm")
print(f"Depth where lattice order first falls below 1/e: "
      f"{measured_relaxation:.1f} nm")
print("Static crystal: depth nm, azimuth order (1=beam), median polar deg")
for wanted in (10, 50, 100, 200, 500):
    i = np.argmin(np.abs(depths - wanted))
    print(f"  {depths[i]:.1f}, {order[i]:.3f}, {deg(median[i]):.4f}")
print(f"95th percentile transverse-energy error: {energy_error:.2f} eV")
print("Polar-angle quartiles (25, 50, 75 percent), deg:")
for name, q in (("predicted ring", q_pred), ("static crystal", q_static),
                ("thermal+electronic", q_real), ("scrambled atoms", q_scram)):
    print(f"  {name}: {deg(q[0]):.3f}, {deg(q[1]):.3f}, {deg(q[2]):.3f}")
print("Exit azimuth order 1, order 4, centre/ring density (no unit):")
for name, out in (("static crystal", static), ("thermal+electronic", real),
                  ("scrambled atoms", scrambled)):
    print(f"  {name}: {azimuth_order(out):.3f}, {azimuth_order(out, 4):.3f}, "
          f"{centre_to_ring(out):.3f}")
print(f"Mean excitation energy (rough): {mean_excitation:.0f} eV")
print(f"Bethe stopping at mean electron density: {stopping:.1f} eV/nm")
print(f"Energy loss: {energy_loss/1e3:.1f} keV = "
      f"{100*energy_loss/energy:.2f} percent")
print(f"Electronic transverse-energy gain, bound: {electron_gain:.1f} eV")
print(f"Relativistic change of p*v/2: {100*relativity:.3f} percent")
print(f"Magnetic turn at {magnetization_tesla:.1f} T (rough): "
      f"{magnetic*1e6:.2f} microrad")
print(f"Transverse wavelength: {wavelength:.5f} nm")
print("all good")
```

It prints:

```
Proton energy: 2.00 MeV; film: 500 nm
Tilt: 0.450 deg; azimuth from [100]: 23.0 deg
Fe lattice parameter = atom spacing in row (rough): 0.287 nm
Screening length: 0.01581 nm
Rows per area: 24.28 nm^-2
Critical angle psi1: 0.654 deg
Incident transverse energy E*tilt^2: 123.4 eV
Row potential, cell mean: 42.5 eV
Row potential, minimum and saddle: 18.4, 26.3 eV
Head-on closest approach to a row: 0.0220 nm
Thermal displacement per axis (rough): 0.0070 nm
Sideways travel per atom spacing in row: 0.00225 nm
One row: impact nm, turn atoms deg, turn continuum deg, polar ratio
  0.005, 133.43, 133.43, 1.00007
  0.010, 99.24, 99.23, 1.00007
  0.020, 61.60, 61.59, 1.00007
  0.040, 32.31, 32.31, 1.00007
Transport width of a row: 0.0678 nm
Azimuth relaxation length, estimate: 77.3 nm
Depth where lattice order first falls below 1/e: 136.5 nm
Static crystal: depth nm, azimuth order (1=beam), median polar deg
  10.0, 0.925, 0.4517
  49.9, 0.538, 0.4480
  100.0, 0.459, 0.4437
  200.0, 0.277, 0.4467
  500.0, 0.093, 0.4473
95th percentile transverse-energy error: 1.88 eV
Polar-angle quartiles (25, 50, 75 percent), deg:
  predicted ring: 0.431, 0.451, 0.472
  static crystal: 0.420, 0.447, 0.469
  thermal+electronic: 0.390, 0.503, 0.668
  scrambled atoms: 0.534, 0.829, 1.227
Exit azimuth order 1, order 4, centre/ring density (no unit):
  static crystal: 0.093, 0.139, 0.043
  thermal+electronic: 0.089, 0.019, 0.229
  scrambled atoms: 0.411, 0.005, 1.215
Mean excitation energy (rough): 286 eV
Bethe stopping at mean electron density: 71.7 eV/nm
Energy loss: 35.8 keV = 1.79 percent
Electronic transverse-energy gain, bound: 19.5 eV
Relativistic change of p*v/2: 0.106 percent
Magnetic turn at 2.2 T (rough): 5.38 microrad
Transverse wavelength: 0.00258 nm
all good
```
